# Nonradiative Carrier Capture from Static Electron-Phonon Coupling: test program

```python
"""Static-coupling nonradiative capture of a band electron by a deep centre.

Result under test (one mode, equal frequencies, window-averaged golden rule):
  C = V g (2 pi/hbar) W^2 (Qc - Q0)^2 F_p(T) / (hbar Omega)
  F_p = exp(-S(2n+1)) ((n+1)/n)^(p/2) I_p(2 S sqrt(n(n+1)))
V: volume holding one carrier; g: equivalent final configurations;
W: <psi_i|dH/dQ|psi_f> at reference geometry Q0; Qc: crossing of the curves;
S: Huang-Rhys factor; n: thermal phonon number; p: phonons emitted;
dQ: shift of the minimum, with Q measured from the initial minimum;
lam = S hbar Omega: relaxation energy.
Energies in eV, Q in amu^(1/2) Angstrom, C in cm^3/s.
"""
import numpy as np
from math import factorial
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ive

EV = sc.e
HBAR = sc.hbar / EV                                   # eV s
KB = sc.k / EV                                        # eV/K
KIN = sc.hbar**2 / (sc.atomic_mass * 1e-20) / EV       # hbar^2/(amu A^2), eV

# Rough model parameters, in the regime of a deep acceptor in Ga2O3
hw = 0.040
p_emit = 20
release = p_emit * hw
dQ = 3.0
W = 0.005
volume_nm3 = 1.5
g_conf = 1
mass_ratio = 0.28
permittivity = 10.0
trap_density = 1e16
carrier_density = 1e16
T_room = 300.0

S = dQ**2 * hw / (2 * KIN)
lam = S * hw
Q0 = dQ


def phonon_number(T, quantum=hw):
    return 1 / np.expm1(quantum / (KB * T))


def line_weight(p, huang_rhys, n):
    z = 2 * huang_rhys * np.sqrt(n * (n + 1))
    exponent = z - huang_rhys * (2 * n + 1) + 0.5 * p * np.log((n + 1) / n)
    return np.exp(exponent + np.log(ive(p, z)))


def crossing(energy):
    return dQ * (lam - energy) / (2 * lam)


def capture(T, energy=release):
    coupling2 = (W * (crossing(energy) - Q0))**2
    density = line_weight(energy / hw, S, phonon_number(T)) / hw
    rate = 2 * np.pi / HBAR * g_conf * coupling2 * density
    return volume_nm3 * 1e-21 * rate


def classical_density(T, energy=release):
    kt = KB * T
    return (np.exp(-(energy - lam)**2 / (4 * lam * kt))
            / np.sqrt(4 * np.pi * lam * kt))


# --- Test: overlap slope of electronic states equals W / energy gap
rng = np.random.default_rng(4)
noise = rng.normal(size=(6, 6))
H_ref = np.diag([0.0, 1.0, 2.2, 3.1, 4.5, 6.0]) + 0.1 * (noise + noise.T)
noise = rng.normal(size=(6, 6))
H_slope = 0.5 * (noise + noise.T)
levels, states = np.linalg.eigh(H_ref)
step = 1e-4
moved = []
for sign in (1, -1):
    vec = np.linalg.eigh(H_ref + sign * step * H_slope)[1][:, 1]
    moved.append(vec * np.sign(vec @ states[:, 1]))
overlap_slope = states[:, 3] @ (moved[0] - moved[1]) / (2 * step)
element = states[:, 3] @ H_slope @ states[:, 1]
mixing_formula = element / (levels[1] - levels[3])
assert abs(overlap_slope - mixing_formula) < 1e-5

# --- Test: window-averaged golden rule against full two-surface evolution
# Units hbar = Omega = 1; coordinate in units of the zero-point spread.
size, shift, p_dyn, w_dyn = 60, 2.0, 6, 1e-4
S_dyn = shift**2
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
coord = lower + lower.T
number = np.diag(np.arange(size, dtype=float))
one = np.eye(size)
H_final = number - shift * coord + S_dyn * one
couple = w_dyn * (coord - 2 * shift * one)
duration = 2 * np.pi * 50
captured = []
for offset in (np.arange(200) + 0.5) / 200 - 0.5:
    H_init = number + (p_dyn + offset) * one
    energy, vec = np.linalg.eigh(np.block([[H_init, couple],
                                           [couple, H_final]]))
    psi = vec @ (np.exp(-1j * energy * duration) * vec[0])
    captured.append(np.sum(np.abs(psi[size:])**2))
dynamic = np.mean(captured)
x_cross = 2 * shift * (S_dyn - p_dyn) / (2 * S_dyn)
poisson_dyn = np.exp(-S_dyn) * S_dyn**p_dyn / factorial(p_dyn)
golden = (2 * np.pi * duration * w_dyn**2
          * (x_cross - 2 * shift)**2 * poisson_dyn)
golden_ratio = dynamic / golden
# finite duration leaves window-edge tails of order one percent
assert abs(golden_ratio - 1) < 0.02

# --- Vibrational states on a grid, coordinate in units sqrt(hbar/Omega)
unit = np.sqrt(KIN / hw)
grid = np.linspace(-14, 32, 4601)
dx = grid[1] - grid[0]


def oscillator_states(count, centre, ratio=1.0):
    y = np.sqrt(ratio) * (grid - centre)
    out = np.zeros((count, grid.size))
    out[0] = (ratio / np.pi)**0.25 * np.exp(-y**2 / 2)
    out[1] = np.sqrt(2) * y * out[0]
    for k in range(2, count):
        out[k] = np.sqrt(2 / k) * y * out[k-1] - np.sqrt((k-1) / k) * out[k-2]
    return out


n_init, n_final = 25, 75
chi_i = oscillator_states(n_init, 0.0)
chi_f = oscillator_states(n_final, dQ / unit)
overlaps = chi_i @ chi_f.T * dx
linear = (chi_i * (grid * unit - Q0)) @ chi_f.T * dx

# --- Test: linear matrix element = (crossing - Q0) * overlap, many lines
m_index = np.arange(n_init)[:, None]
n_index = np.arange(n_final)[None, :]
line_crossing = crossing((n_index - m_index) * hw)
identity_error = np.max(np.abs(linear - (line_crossing - Q0) * overlaps))
assert identity_error < 1e-8

# --- Test: explicit thermal sum against the closed form
boltz = np.exp(-np.arange(n_init) * hw / (KB * T_room))
boltz *= -np.expm1(-hw / (KB * T_room))
explicit = sum(boltz[m] * linear[m, m + p_emit]**2 for m in range(n_init))
closed = ((crossing(release) - Q0)**2
          * line_weight(p_emit, S, phonon_number(T_room)))
assert abs(explicit / closed - 1) < 1e-6

# --- Test: low-temperature limit is the Poisson weight
poisson = np.exp(-S) * S**p_emit / factorial(p_emit)
assert abs(overlaps[0, p_emit]**2 / poisson - 1) < 1e-6
assert abs(line_weight(p_emit, S, phonon_number(30.0)) / poisson - 1) < 1e-3
C_zero = (volume_nm3 * 1e-21 * 2 * np.pi / HBAR * g_conf
          * (W * (crossing(release) - Q0))**2 * poisson / hw)

# --- Test: classical limit, error falls as the square of the quantum
errors = []
for quantum in (0.008, 0.004):
    weight = line_weight(release / quantum, lam / quantum,
                         phonon_number(T_room, quantum))
    errors.append(np.log(weight / quantum / classical_density(T_room)))
assert abs(errors[1]) < 0.03 and 3.5 < errors[0] / errors[1] < 4.5

# --- Test: W^2 scales as 1/V for a band-edge state beside a deep defect
# Cubic lattice, hopping -1, one attractive site whose energy follows Q.
site_energy = -12.0


def lattice_w2(length):
    c = -2 * np.cos(2 * np.pi * np.arange(length) / length)
    band = (c[:, None, None] + c[None, :, None] + c[None, None, :]).ravel()

    def condition(E):
        return 1 / site_energy - np.mean(1 / (E - band))

    def site_weight(E):
        return 1 / (site_energy**2 * np.mean(1 / (E - band)**2))

    second = -6 + 2 * (1 - np.cos(2 * np.pi / length))
    bound = brentq(condition, -40, -6 - 1e-6)
    edge = brentq(condition, -6 + 1e-9, second - 1e-9, xtol=1e-13)
    return site_weight(bound) * site_weight(edge)


volume_power = np.log(lattice_w2(48) / lattice_w2(24)) / np.log(8)
# the remaining deviation is the finite-size term of order 1/length
assert abs(volume_power + 1) < 0.05


# --- Test: for two states with strictly linear coupling, the coupling at the
# crossing does not depend on the reference Q0, to lowest order in W
def crossing_coupling(reference, strength):
    gap_slope = 2 * lam / dQ
    gap = release - lam + gap_slope * reference
    off = strength * (reference - dQ)
    matrix = np.array([[gap / 2, off], [off, -gap / 2]])
    slope = np.array([[gap_slope / 2, strength], [strength, -gap_slope / 2]])
    vec = np.linalg.eigh(matrix)[1]
    new_W = abs(vec[:, 0] @ slope @ vec[:, 1])
    return new_W, new_W * abs(crossing(release) - reference)


v_cross = abs(W * (crossing(release) - Q0))
W_half, v_half = crossing_coupling(dQ / 2, W)
deviation = 1 - v_half / v_cross
deviation_double = 1 - crossing_coupling(dQ / 2, 2 * W)[1] / (2 * v_cross)
assert abs(deviation) < 1e-3
assert 3.8 < deviation_double / deviation < 4.2
wrong_ratio = ((crossing(release) - dQ / 2) / (crossing(release) - Q0))**2

# --- Worked example
kt = KB * T_room
C_room = capture(T_room)
mass = mass_ratio * sc.m_e
speed = np.sqrt(8 * sc.k * T_room / (np.pi * mass)) * 100
barrier = (release - lam)**2 / (4 * lam)
C_class = (volume_nm3 * 1e-21 * 2 * np.pi / HBAR * g_conf
           * v_cross**2 * classical_density(T_room))
T_hi, T_lo = T_room + 1, T_room - 1
activation = (np.log(capture(T_hi) / capture(T_lo))
              / (1 / (KB * T_lo) - 1 / (KB * T_hi)))

# --- Size of what the model neglects


def maxwell(x):
    return 2 / np.sqrt(np.pi) * np.sqrt(x) * np.exp(-x)


kinetic = quad(lambda x: maxwell(x) * capture(T_room, release + x * kt)
               / C_room, 0, 40)[0]
rydberg = sc.value('Rydberg constant times hc in eV')
rydberg *= mass_ratio / permittivity**2


def attraction(x):
    eta2pi = 2 * np.pi * np.sqrt(rydberg / (kt * x))
    return eta2pi / -np.expm1(-eta2pi)


sommerfeld = quad(lambda x: maxwell(x) * attraction(x), 0, 40)[0]


def broadened(elements, ratio, width=0.5):
    miss = p_emit + m_index - ratio * n_index
    gauss = np.exp(-miss**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))
    return np.sum(boltz[:, None] * elements**2 * gauss)


soft = 0.9
chi_soft = oscillator_states(n_final, dQ / unit, soft)
linear_soft = (chi_i * (grid * unit - Q0)) @ chi_soft.T * dx
smooth = broadened(linear, 1.0)
smear_ratio = smooth / closed
soft_ratio = broadened(linear_soft, soft) / smooth
passage = (2 * np.pi * v_cross**2
           / (np.sqrt(KIN * 2 * kt / np.pi) * 2 * lam / dQ))


def band_density(T):
    return 2 * (mass * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6


degeneracy = carrier_density / (2**1.5 * band_density(T_room))
reemission = (band_density(500.0) * np.exp(-release / (KB * 500.0))
              / carrier_density)
field = (sc.k * T_room)**1.5 * np.sqrt(2 * mass) / (sc.hbar * sc.e) * 1e-8


def show(label, value, unit_name=""):
    print(f"{label}: {value:.4g} {unit_name}".rstrip())


QU = "amu^1/2 A"
print("Inputs (rough, Ga2O3 deep-acceptor regime)")
show("phonon energy", hw * 1000, "meV")
show("energy released", release, "eV")
show("phonons emitted p", p_emit)
show("shift dQ", dQ, QU)
show("W at Q0 = Q_f", W, "eV/(amu^1/2 A)")
show("volume V", volume_nm3, "nm^3")
show("configurations g", g_conf)
show("electron mass", mass_ratio, "m_e")
show("relative permittivity", permittivity)
show("trap density", trap_density, "cm^-3")
show("carrier density", carrier_density, "cm^-3")
print("Tests")
show("overlap slope, finite difference", overlap_slope)
show("overlap slope, W/gap", mixing_formula)
show("full evolution / golden rule", golden_ratio)
show("largest error of crossing identity", identity_error, QU)
show("thermal sum, quadrature", explicit, "amu A^2")
show("thermal sum, closed form", closed, "amu A^2")
show("ln(quantum/classical) at 8 meV", errors[0])
show("ln(quantum/classical) at 4 meV", errors[1])
show("power of V in W^2", volume_power)
print("Example")
show("Huang-Rhys factor S", S)
show("relaxation energy", lam, "eV")
show("level below band edge at Q_f", release + lam, "eV")
show("level above band edge at Q_i", lam - release, "eV")
show("crossing Qc - Q_i", crossing(release), QU)
show("classical barrier", barrier, "eV")
show("coupling at crossing", v_cross * 1000, "meV")
show("W recomputed at midpoint", W_half, "eV/(amu^1/2 A)")
show("coupling from midpoint", v_half * 1000, "meV")
show("rate factor if old W kept at midpoint", wrong_ratio)
show("phonon number at 300 K", phonon_number(T_room))
show("F_p at 300 K", line_weight(p_emit, S, phonon_number(T_room)))
show("C in the limit 0 K", C_zero, "cm^3/s")
for T in (200.0, 300.0, 400.0, 500.0):
    show(f"C at {T:.0f} K", capture(T), "cm^3/s")
show("classical C at 300 K", C_class, "cm^3/s")
show("quantum/classical at 300 K", C_room / C_class)
show("apparent activation energy at 300 K", activation, "eV")
show("mean thermal speed at 300 K", speed, "cm/s")
show("cross-section at 300 K", C_room / speed, "cm^2")
show("capture lifetime at 300 K", 1e6 / (C_room * trap_density), "us")
print("Neglected effects (300 K unless stated)")
show("factor from carrier kinetic energy", kinetic)
show("factor from broadening of 20 meV", smear_ratio)
show("factor from 10% softer final mode", soft_ratio)
show("one-passage transition probability", passage)
show("factor if centre had charge +1", sommerfeld)
show("degeneracy correction to fugacity at given n, n/(2^1.5 Nc)", degeneracy)
show("re-emission/capture at 500 K", reemission)
show("field where tunnelling energy = kT", field, "MV/cm")
print("all good")
```

Running it gives:

```
Inputs (rough, Ga2O3 deep-acceptor regime)
phonon energy: 40 meV
energy released: 0.8 eV
phonons emitted p: 20
shift dQ: 3 amu^1/2 A
W at Q0 = Q_f: 0.005 eV/(amu^1/2 A)
volume V: 1.5 nm^3
configurations g: 1
electron mass: 0.28 m_e
relative permittivity: 10
trap density: 1e+16 cm^-3
carrier density: 1e+16 cm^-3
Tests
overlap slope, finite difference: -0.00362
overlap slope, W/gap: -0.00362
full evolution / golden rule: 0.9983
largest error of crossing identity: 1.665e-15 amu^1/2 A
thermal sum, quadrature: 0.003506 amu A^2
thermal sum, closed form: 0.003506 amu A^2
ln(quantum/classical) at 8 meV: 0.02114
ln(quantum/classical) at 4 meV: 0.005303
power of V in W^2: -1.027
Example
Huang-Rhys factor S: 43.06
relaxation energy: 1.722 eV
level below band edge at Q_f: 2.522 eV
level above band edge at Q_i: 0.9224 eV
crossing Qc - Q_i: 0.8033 amu^1/2 A
classical barrier: 0.1235 eV
coupling at crossing: 10.98 meV
W recomputed at midpoint: 0.01576 eV/(amu^1/2 A)
coupling from midpoint: 10.98 meV
rate factor if old W kept at midpoint: 0.1006
phonon number at 300 K: 0.2704
F_p at 300 K: 0.0007265
C in the limit 0 K: 1.698e-12 cm^3/s
C at 200 K: 8.999e-12 cm^3/s
C at 300 K: 3.137e-11 cm^3/s
C at 400 K: 6.884e-11 cm^3/s
C at 500 K: 1.14e-10 cm^3/s
classical C at 300 K: 1.944e-11 cm^3/s
quantum/classical at 300 K: 1.613
apparent activation energy at 300 K: 0.07642 eV
mean thermal speed at 300 K: 2.034e+07 cm/s
cross-section at 300 K: 1.543e-18 cm^2
capture lifetime at 300 K: 3.188 us
Neglected effects (300 K unless stated)
factor from carrier kinetic energy: 1.556
factor from broadening of 20 meV: 1.031
factor from 10% softer final mode: 7.352
one-passage transition probability: 0.07958
factor if centre had charge +1: 8.626
degeneracy correction to fugacity at given n, n/(2^1.5 Nc): 0.0009509
re-emission/capture at 500 K: 6.909e-06
field where tunnelling energy = kT: 0.1127 MV/cm
all good
```
